**Pupil amplitude factor from energy conservation**

A lossless, shift-invariant lens multiplies each plane-wave order by $|m|^{-1}\sqrt{n_o\cos\theta_o/(n_i\cos\theta_i)}$, or by $T=\sqrt{\cos\theta_o/\cos\theta_i}$ relative to the axis. Here $m$ is the lateral magnification, $n$ the refractive index and $\theta$ the angle to the axis, with $o$ for the object side and $i$ for the image side. The program asserts that this factor conserves the Poynting flux of a vector field whose magnetic field comes from a numerical curl. It also compares the factor with wave solutions in a graded layer and with rays traced through an aplanatic glass sphere, where field strengths on reference spheres show the inverse cosine ratio. Further assertions cover the far-field formula, the cross-coefficient form of the image, the on-axis log-slope $8T_1$ ($T_1$ is $T$ at the first order) and the zero of the field in the dark line. For 90 nm lines and spaces at NA 1.35 the output gives $T_1=1.201$. With the strip source and the field along the lines, $T$ raises the log-slope in water from 8.00 to 9.65. At the threshold that prints 70.0 nm without $T$, the width with $T$ is 74.4 nm. This shift depends strongly on the threshold: a nominal 90 nm becomes only 90.6 nm, and 100 nm shrinks to about 98.8 nm. The last lines size effects outside the model, including polarization and refraction into the resist.

## Program and output

```python
# Result under test: a lossless shift-invariant lens of magnification m multiplies
# each plane-wave order by (1/|m|) sqrt(n_o cos_o / (n_i cos_i)).
# Relative to the axis this is T = sqrt(cos_o / cos_i).
# o = object (mask) side, i = image (wafer) side; cos = direction cosine to the axis.
# s = n_i sin(theta_i) = transverse wavevector / k0 on the image side.
# Fluxes are in units of c/(8 pi) (Gaussian units).
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

wavelength = 193.0      # nm, rough value for an ArF scanner
NA = 1.35
n_water = 1.44          # rough
n_resist = 1.70         # rough
m = 0.25
pitch = 180.0           # nm at wafer
sigma = 0.20
k0 = 2 * np.pi / wavelength


def cos_mask(s):
    return np.sqrt(1 - (m * s) ** 2)


def cos_wafer(s):
    return np.sqrt(1 - (s / n_water) ** 2)


def T(s):
    return np.sqrt(cos_mask(s) / cos_wafer(s))


def unity(s):
    return np.ones_like(np.asarray(s, dtype=float))


# ---- Test 1: vector Poynting flux, magnetic field from a numerical curl ----
def mean_flux(kvec, evec, cell):
    N, h = 12, wavelength / 2000
    g = np.arange(N) * cell / N
    X, Y = np.meshgrid(g, g, indexing="ij")
    r = np.array([X, Y, 0 * X])

    def field(pos):
        return np.einsum("ja,jxy->axy", evec,
                         np.exp(1j * np.tensordot(kvec, pos, 1)))
    d = []
    for a in range(3):
        step = np.zeros((3, 1, 1))
        step[a] = h
        d.append((field(r + step) - field(r - step)) / (2 * h))
    E = field(r)
    Hx = (d[1][2] - d[2][1]) / (1j * k0)
    Hy = (d[2][0] - d[0][2]) / (1j * k0)
    return np.mean((E[0] * Hy.conj() - E[1] * Hx.conj()).real)


def polar_basis(k):
    kt = np.hypot(k[0], k[1])
    s_hat = (np.array([-k[1], k[0], 0]) / kt if kt > 1e-12
             else np.array([0.0, 1.0, 0.0]))
    return s_hat, np.cross(s_hat, k / np.linalg.norm(k))


rng = np.random.default_rng(4)
cell_i = 400.0
ko, ki, eo, ei, ei_plain = [], [], [], [], []
for order in [(0, 0), (1, 0), (-1, 2), (2, -1)]:
    kt_o = 2 * np.pi * np.array(order) / (cell_i / m)
    kt_i = kt_o / m
    kz_o = np.sqrt(k0**2 - kt_o @ kt_o)
    kz_i = np.sqrt((n_water * k0)**2 - kt_i @ kt_i)
    vo, vi = np.append(kt_o, kz_o), np.append(kt_i, kz_i)
    a, b = rng.normal(size=2) + 1j * rng.normal(size=2)
    so, po = polar_basis(vo)
    si, pi_ = polar_basis(vi)
    ko.append(vo)
    ki.append(vi)
    eo.append(a * so + b * po)
    ei.append((a * si + b * pi_) * np.sqrt(kz_o / kz_i) / m)
    ei_plain.append((a * si + b * pi_) / np.sqrt(n_water) / m)
ko, ki, eo, ei, ei_plain = map(np.array, (ko, ki, eo, ei, ei_plain))
flux_o = mean_flux(ko, eo, cell_i / m)
power_ratio = m**2 * mean_flux(ki, ei, cell_i) / flux_o
power_plain = m**2 * mean_flux(ki, ei_plain, cell_i) / flux_o
flux_spectral = np.sum(ko[:, 2] / k0 * np.sum(abs(eo)**2, axis=1))
assert abs(flux_o / flux_spectral - 1) < 1e-4
assert abs(power_ratio - 1) < 1e-4
assert abs(power_plain - 1) > 0.01


# ---- Test 2: Maxwell waves through a smooth graded layer, magnification 1 ----
def layer_amplitude(q, polarization):
    eps_end = n_water**2
    Z = 120.0                              # lengths in units of 1/k0

    def eps(z):
        return (1 + eps_end) / 2 + (eps_end - 1) / 2 * np.tanh(z / 6)

    def rhs(z, y):
        e = eps(z)
        if polarization == "s":            # y = E, E'
            return [y[1], -(e - q*q) * y[0]]
        return [e * y[1], -(1 - q*q / e) * y[0]]   # y = H, H'/eps
    kz1, kz2 = np.sqrt(1 - q*q), np.sqrt(eps_end - q*q)
    w1, w2 = (1, 1) if polarization == "s" else (1, eps_end)
    sol = solve_ivp(rhs, [Z, -Z], [1 + 0j, 1j * kz2 / w2],
                    method="DOP853", rtol=1e-9, atol=1e-11)
    u, g = sol.y[:, -1]
    incident = (u + w1 * g / (1j * kz1)) / 2
    ratio = 1 / abs(incident)
    return ratio if polarization == "s" else ratio / n_water


q_layer = 0.8
layer_s = layer_amplitude(q_layer, "s")
layer_p = layer_amplitude(q_layer, "p")
layer_formula = np.sqrt(np.sqrt(1 - q_layer**2)
                        / np.sqrt(n_water**2 - q_layer**2))
assert abs(layer_s / layer_formula - 1) < 1e-4
assert abs(layer_p / layer_formula - 1) < 1e-4

# ---- Test 3: far-field strength of an angular spectrum (k = 1) ----
h = 0.001
q = np.arange(-0.97, 0.97 + h / 2, h)
QX, QY = np.meshgrid(q, q)
Q2 = QX**2 + QY**2
inside = Q2 < 0.97**2
qx, q2 = QX[inside], Q2[inside]
distance, sin_far = 1000.0, 0.4
cos_far = np.sqrt(1 - sin_far**2)
phase = distance * (qx * sin_far + np.sqrt(1 - q2) * cos_far)
far_numeric = abs(np.sum(np.exp(-q2 / 0.125 + 1j * phase))) * h*h / (4*np.pi**2)
far_formula = cos_far * np.exp(-sin_far**2 / 0.125) / (2*np.pi * distance)
far_ratio = far_numeric / far_formula
assert abs(far_ratio - 1) < 5e-3

# ---- Test 4: ray trace of an aplanatic glass sphere, unit radius, into air ----
n_glass = 1.5


def trace(theta, x0=0.0):
    origin = np.array([x0, -1 / n_glass])              # (x, z)
    d = np.array([np.sin(theta), np.cos(theta)])
    b = origin @ d
    point = origin + d * (-b + np.sqrt(b*b - origin @ origin + 1))
    cos_in = d @ point
    cos_out = np.sqrt(1 - n_glass**2 * (1 - cos_in**2))
    return point, n_glass * d + (cos_out - n_glass * cos_in) * point


x_shift = 1e-5
(p1, d1), (p2, d2) = trace(0.6, x_shift), trace(-0.6, x_shift)
lengths = np.linalg.solve(np.column_stack([d1, -d2]), p2 - p1)
m_sphere = (p1 + lengths[0] * d1)[0] / x_shift
assert abs(m_sphere / n_glass**2 - 1) < 1e-3
for degrees in (20, 40, 60, 75):
    th, dt = np.radians(degrees), 1e-5
    point, d = trace(th)
    sin_i, cos_i = d
    assert abs(point[1] - point[0] * cos_i / sin_i + n_glass) < 1e-9
    assert abs(n_glass * np.sin(th) / (m_sphere * sin_i) - 1) < 1e-3
    solid_ratio = ((np.cos(th + dt) - np.cos(th - dt))
                   / (trace(th + dt)[1][1] - trace(th - dt)[1][1]))
    sphere_field = np.sqrt(n_glass * solid_ratio)      # |F_i/F_o|
    spectrum = sphere_field * n_glass * np.cos(th) / cos_i   # |A_i/A_o|
    predicted = m_sphere * np.sqrt(n_glass * np.cos(th) / cos_i)
    predicted_F = m_sphere * np.sqrt(cos_i / (n_glass * np.cos(th)))
    assert abs(spectrum / predicted - 1) < 2e-3
    assert abs(sphere_field / predicted_F - 1) < 2e-3
    if degrees == 60:
        saved = (spectrum, predicted, sphere_field, predicted_F)

# ---- Worked example: partially coherent image of equal lines and spaces ----
order_step = wavelength / pitch
s_max = sigma * NA
assert order_step + s_max < NA < 2 * order_step - s_max
orders = np.array([-1, 0, 1])
coeff = np.array([quad(lambda x: np.cos(2*np.pi*j*x), -0.25, 0.25)[0]
                  for j in orders])
nodes, weights = np.polynomial.legendre.leggauss(24)
strip = (nodes * s_max, weights / 2)
on_axis = (np.array([0.0]), np.array([1.0]))


def image(x, factor, source=strip, shifted=True):
    total = 0.0
    for s, w in zip(*source):
        direction = orders * order_step + (s if shifted else 0.0)
        amp = coeff * factor(direction)
        field = sum(a * np.exp(2j*np.pi*j*x / pitch)
                    for a, j in zip(amp, orders))
        total = total + w * abs(field)**2
    return total


def log_slope(profile):
    x, dx = pitch / 4, 0.01
    return (pitch / 2) * abs(np.log(profile(x + dx) / profile(x - dx))) / (2*dx)


def centre_contrast(profile):
    bright, dark = profile(0.0), profile(pitch / 2)
    return (bright - dark) / (bright + dark)


T1 = float(T(order_step))
nils_axis = log_slope(lambda x: image(x, T, on_axis))
nils_axis_plain = log_slope(lambda x: image(x, unity, on_axis))
assert abs(nils_axis / (8 * T1) - 1) < 1e-5
assert abs(image(pitch / 4, T, on_axis) - 0.25) < 1e-10
assert nils_axis > nils_axis_plain
con_axis = centre_contrast(lambda x: image(x, T, on_axis))
con_axis_plain = centre_contrast(lambda x: image(x, unity, on_axis))
assert con_axis < con_axis_plain

# The on-axis field changes sign inside the dark line, so its intensity has a zero.
assert coeff[1] - 2 * coeff[2] < 0
fine = np.linspace(0, pitch / 2, 9001)
zeros = []
for factor, t in ((T, T1), (unity, 1.0)):
    profile = image(fine, factor, on_axis)
    zeros.append(fine[np.argmin(profile)])
    zero_formula = pitch / (2*np.pi) * np.arccos(-coeff[1] / (2*coeff[2]*t))
    assert profile.min() < 1e-5
    assert abs(zeros[-1] - zero_formula) < 0.02        # grid spacing 0.01 nm

xs = np.linspace(0, pitch / 2, 181)
cross_image = np.zeros_like(xs)
for j, aj in zip(orders, coeff):
    for l, al in zip(orders, coeff):
        tcc = quad(lambda s: T(s + j*order_step) * T(s + l*order_step),
                   -s_max, s_max)[0] / (2 * s_max)
        cross_image += aj * al * tcc * np.cos(2*np.pi*(j - l)*xs / pitch)
assert np.max(abs(cross_image - image(xs, T))) < 1e-8
frozen_error = np.max(abs(image(xs, T, shifted=False) - image(xs, T)))
assert frozen_error > 1e-3

nils_T = log_slope(lambda x: image(x, T))
nils_plain = log_slope(lambda x: image(x, unity))
con_T = centre_contrast(lambda x: image(x, T))
con_plain = centre_contrast(lambda x: image(x, unity))
threshold = image(35.0, unity)
width_plain = 2 * brentq(lambda x: image(x, unity) - threshold, 5, 60)
width_T = 2 * brentq(lambda x: image(x, T) - threshold, 5, 60)
open_frame = np.sum(strip[1] * T(strip[0])**2)


# ---- Sizes of neglected effects ----
def into_resist(s):
    a, b = np.sqrt(n_water**2 - s**2), np.sqrt(n_resist**2 - s**2)
    return 2 * a / (a + b)


resist_ratio = into_resist(order_step) / into_resist(0.0)
nils_resist = log_slope(lambda x: image(x, lambda s: T(s) * into_resist(s)))
sin1, cos1 = order_step / n_water, float(cos_wafer(order_step))


def image_tm(x):
    ph = 2 * np.pi * x / pitch
    Ex = coeff[1] + 2 * coeff[2] * T1 * cos1 * np.cos(ph)
    Ez = -2j * coeff[2] * T1 * sin1 * np.sin(ph)
    return abs(Ex)**2 + abs(Ez)**2


nils_tm = log_slope(image_tm)
tilt_change = float(T(np.hypot(order_step, s_max))) / T1 - 1
absorber = 60.0                            # nm, rough
sin_m = m * order_step
shadow = absorber * sin_m / np.sqrt(1 - sin_m**2)
blur = 5.0                                 # nm, rough Gaussian sigma
blur_damping = np.exp(-2 * (np.pi * blur / pitch)**2)

print(f"wavelength {wavelength:.1f} nm; pitch {pitch:.1f} nm at wafer")
print(f"NA {NA:.2f}; magnification {m:.2f}; partial coherence {sigma:.2f}")
print(f"index: water {n_water:.2f}, resist {n_resist:.2f}")
print(f"vector test: image/object power with factor {power_ratio:.6f}")
print(f"vector test: image/object power without factor {power_plain:.4f}")
print(f"graded layer: transverse wavevector/k0 {q_layer:.2f}")
print(f"graded layer amplitude ratio: s {layer_s:.6f}, p {layer_p:.6f}")
print(f"graded layer amplitude ratio, formula {layer_formula:.6f}")
print(f"far field: quadrature/formula {far_ratio:.5f}")
print(f"glass sphere: index {n_glass:.2f}, traced magnification {m_sphere:.4f}")
print(f"sphere, 60 deg: spectrum ratio traced {saved[0]:.4f}")
print(f"sphere, 60 deg: spectrum ratio formula {saved[1]:.4f}")
print(f"sphere, 60 deg: reference-sphere ratio traced {saved[2]:.4f}")
print(f"sphere, 60 deg: reference-sphere ratio formula {saved[3]:.4f}")
print("pupil table: s, cos mask, cos wafer, T (all dimensionless)")
for s in (0.0, 0.30, 0.60, 0.90, order_step, 1.20, NA):
    print(f"  {s:.4f}  {cos_mask(s):.4f}  {cos_wafer(s):.4f}  {T(s):.4f}")
print(f"order amplitudes: a0 {coeff[1]:.5f}, a1 {coeff[2]:.5f}")
print(f"source half-width in s {s_max:.4f}")
print(f"on axis log-slope: with T {nils_axis:.3f}, without {nils_axis_plain:.3f}")
print(f"on axis centre contrast: with T {con_axis:.4f}, "
      f"without {con_axis_plain:.4f}")
print(f"on axis zero of field at x: with T {zeros[0]:.2f} nm, "
      f"without {zeros[1]:.2f} nm")
print(f"strip source log-slope: with T {nils_T:.3f}, without {nils_plain:.3f}")
print(f"strip source centre contrast: with T {con_T:.4f}, "
      f"without {con_plain:.4f}")
print(f"strip source bright-centre intensity: with T {image(0.0, T):.4f}, "
      f"without {image(0.0, unity):.4f}")
print(f"strip source dark-centre intensity: with T {image(pitch/2, T):.4f}, "
      f"without {image(pitch/2, unity):.4f}")
print(f"strip source edge intensity: with T {image(pitch/4, T):.4f}, "
      f"without {image(pitch/4, unity):.4f}")
print(f"threshold intensity {threshold:.4f} (axial plane wave = 1)")
print(f"bright width: without T {width_plain:.2f} nm, with T {width_T:.2f} nm")
print(f"open-frame intensity with T {open_frame:.4f}")
print(f"largest intensity error if T ignores source shift {frozen_error:.4f}")
print(f"resist entry: first/zero order field ratio {resist_ratio:.4f}")
print(f"resist entry: T times that ratio {T1*resist_ratio:.4f}")
print(f"strip source log-slope inside resist {nils_resist:.3f}")
print(f"on axis log-slope in water, field across lines {nils_tm:.3f}")
print(f"change of T1 by out-of-plane source extent {100*tilt_change:.2f} %")
print(f"mask absorber {absorber:.0f} nm: shadow {shadow:.1f} nm, "
      f"{100*shadow/(pitch/2/m):.1f} % of opening")
print(f"resist blur {blur:.1f} nm: first harmonic times {blur_damping:.4f}")
print("checks complete")
```

Output:

```
wavelength 193.0 nm; pitch 180.0 nm at wafer
NA 1.35; magnification 0.25; partial coherence 0.20
index: water 1.44, resist 1.70
vector test: image/object power with factor 1.000000
vector test: image/object power without factor 0.7897
graded layer: transverse wavevector/k0 0.80
graded layer amplitude ratio: s 0.707895, p 0.707895
graded layer amplitude ratio, formula 0.707895
far field: quadrature/formula 1.00023
glass sphere: index 1.50, traced magnification 2.2500
sphere, 60 deg: spectrum ratio traced 2.1564
sphere, 60 deg: spectrum ratio formula 2.1564
sphere, 60 deg: reference-sphere ratio traced 2.3476
sphere, 60 deg: reference-sphere ratio formula 2.3476
pupil table: s, cos mask, cos wafer, T (all dimensionless)
  0.0000  1.0000  1.0000  1.0000
  0.3000  0.9972  0.9781  1.0097
  0.6000  0.9887  0.9091  1.0429
  0.9000  0.9744  0.7806  1.1172
  1.0722  0.9634  0.6675  1.2014
  1.2000  0.9539  0.5528  1.3137
  1.3500  0.9413  0.3480  1.6447
order amplitudes: a0 0.50000, a1 0.31831
source half-width in s 0.2700
on axis log-slope: with T 9.611, without 8.000
on axis centre contrast: with T 0.9160, without 0.9715
on axis zero of field at x: with T 65.41 nm, without 70.88 nm
strip source log-slope: with T 9.654, without 8.000
strip source centre contrast: with T 0.9039, without 0.9715
strip source bright-centre intensity: with T 1.6695, without 1.2919
strip source dark-centre intensity: with T 0.0843, without 0.0187
strip source edge intensity: with T 0.2579, without 0.2500
threshold intensity 0.5151 (axial plane wave = 1)
bright width: without T 70.00 nm, with T 74.44 nm
open-frame intensity with T 1.0052
largest intensity error if T ignores source shift 0.0697
resist entry: first/zero order field ratio 0.9191
resist entry: T times that ratio 1.1042
strip source log-slope inside resist 8.832
on axis log-slope in water, field across lines 2.793
change of T1 by out-of-plane source extent 1.95 %
mask absorber 60 nm: shadow 16.7 nm, 4.6 % of opening
resist blur 5.0 nm: first harmonic times 0.9849
checks complete
```
